# Margin comments on the self-consistent Born theory of a Dirac cone

**Conventions.** One cone with one spin direction has

$$H=\hbar v\,\boldsymbol\sigma\cdot\mathbf k+V(\mathbf r)\,\mathbb 1,\qquad \langle V\rangle=0,\qquad \langle V(\mathbf r)V(\mathbf r')\rangle=g\,\delta(\mathbf r-\mathbf r').$$

The potential is Gaussian and does not connect different cones. Momentum sums run over the disc $\hbar vk<\Lambda$. The temperature is zero and the Fermi energy sits at the Dirac point, $E=0$. The strength $g$ has units of energy² × length², so the dimensionless coupling is

$$\lambda=\frac{g}{4\pi\hbar^2v^2}.$$

The self-consistent Born approximation sets $\Sigma(\mathbf r,\mathbf r')=\langle V(\mathbf r)V(\mathbf r')\rangle\,G(\mathbf r,\mathbf r')$, with $G$ the averaged Green's function that itself contains $\Sigma$. Superscripts $R$ and $A$ mean retarded and advanced.

## 1. Where do the Pauli matrices go?

**Problem.** Evaluate the self-energy at the energy $i\eta$, $\eta>0$, with the ansatz $\Sigma=-i\Gamma\,\mathbb 1$, $\Gamma\ge0$.

**Solution.** The delta function makes $\Sigma$ local, hence independent of momentum:

$$\Sigma=g\int\!\frac{d^2k}{(2\pi)^2}\,G(\mathbf k).$$

Put $s=\eta+\Gamma$ and $\varepsilon=\hbar vk$. Since $(\boldsymbol\sigma\cdot\mathbf k)^2=k^2$,

$$G(\mathbf k)=\left(is-\hbar v\,\boldsymbol\sigma\cdot\mathbf k\right)^{-1}=-\frac{is+\hbar v\,\boldsymbol\sigma\cdot\mathbf k}{s^2+\varepsilon^2}.$$

The term with $\boldsymbol\sigma$ is odd in $\mathbf k$ and integrates to zero, so the ansatz is consistent. With $d^2k/(2\pi)^2\to\varepsilon\,d\varepsilon/(2\pi\hbar^2v^2)$ the rest gives

$$\Gamma=\frac{g\,s}{2\pi\hbar^2v^2}\int_0^\Lambda\!\frac{\varepsilon\,d\varepsilon}{\varepsilon^2+s^2}=\lambda\,s\,\ln\!\left(1+\frac{\Lambda^2}{s^2}\right).$$

## 2. Why may one divide by Γ?

**Problem.** At $\eta=0$ the equation also has the root $\Gamma=0$. Show which root the retarded limit $\eta\to0^+$ selects.

**Solution.** Insert $\Gamma=s-\eta$:

$$\eta=s\left[1-\lambda\ln\!\left(1+\frac{\Lambda^2}{s^2}\right)\right].$$

For $\eta>0$ the bracket must be positive. It increases with $s$ and vanishes at

$$\Gamma_0=\frac{\Lambda}{\sqrt{e^{1/\lambda}-1}},$$

so $s>\Gamma_0$. There both factors are positive and increasing, and their product rises from zero without bound. Each $\eta>0$ therefore has one solution $s$, and $s\to\Gamma_0$ as $\eta\to0^+$. The root $\Gamma=0$ is not reached. For $\lambda\to0$,

$$\Gamma_0\to\Lambda e^{-1/(2\lambda)}=\Lambda\exp\!\left(-\frac{2\pi\hbar^2v^2}{g}\right).$$

From here on $\Gamma$ means $\Gamma_0$.

## 3. Why does a finite order in g miss it?

**Problem.** Compare with the first Born approximation and with a power series in $\lambda$.

**Solution.** The first Born approximation uses the clean Green's function, which replaces $s$ by $\eta$ on the right-hand side of the equation for $\Gamma$. The result, $\lambda\eta\ln(1+\Lambda^2/\eta^2)$, tends to zero with $\eta$. A power series does no better: $\Gamma/\lambda^n\to0$ as $\lambda\to0^+$ for every $n$, because the exponential beats each power. All coefficients of the asymptotic series of $\Gamma$ in $\lambda$ are thus zero, and the width comes from the self-consistency.

## 4. What is the density of states?

**Problem.** Find the density of states $\rho$ at $E=0$, and compare it with the clean density taken at $|E|=\Gamma$.

**Solution.** No new integral is needed, since $G(\mathbf r,\mathbf r)=\Sigma/g$. The trace over the two spinor components gives a factor 2:

$$\rho=-\frac1\pi\,\mathrm{Im}\,\mathrm{tr}\,G^R(\mathbf r,\mathbf r)=\frac{2\Gamma}{\pi g}.$$

The clean cone has $\rho_0(E)=|E|/(2\pi\hbar^2v^2)$, so

$$\frac{\rho_0(\Gamma)}{\rho}=\frac{g}{4\hbar^2v^2}=\pi\lambda.$$

Inserting $\Gamma$ into the clean formula therefore misses a factor $1/(\pi\lambda)$, which diverges at weak disorder.

## 5. How does g leave the bubble?

**Problem.** Compute the conductivity with bare velocity vertices, starting from the Kubo–Greenwood formula for area $\mathcal A$,

$$\sigma_{xx}=\frac{\pi\hbar e^2}{\mathcal A}\left\langle\mathrm{Tr}\left[v_x\,\delta(H)\,v_x\,\delta(H)\right]\right\rangle,\qquad v_x=v\sigma_x.$$

**Solution.** The bubble replaces each $\delta(H)$ by its own average,

$$\frac{G^A-G^R}{2\pi i}=\frac{1}{\pi}\,\frac{\Gamma}{\Gamma^2+\varepsilon^2}\,\mathbb 1 .$$

This is proportional to the unit matrix, so $\mathrm{tr}\,\sigma_x^2=2$ is all that remains of the spinor algebra:

$$\sigma_{\rm b}=\frac{2\hbar e^2v^2}{\pi}\,J,\qquad J=\int\!\frac{d^2k}{(2\pi)^2}\frac{\Gamma^2}{(\Gamma^2+\varepsilon^2)^2}=\frac{1}{4\pi\hbar^2v^2}\,\frac{\Lambda^2}{\Lambda^2+\Gamma^2}.$$

Problem 2 turns the last fraction into $1-e^{-1/\lambda}$. With $h=2\pi\hbar$,

$$\sigma_{\rm b}=\frac{e^2}{\pi h}\left(1-e^{-1/\lambda}\right)\;\longrightarrow\;\frac{e^2}{\pi h}\qquad(\lambda\to0).$$

The velocity cancels between $v_x^2$ and the momentum measure. The width cancels because $J$ depends on it through $\Gamma/\Lambda$ alone. At finite cutoff the dependence on $g$ survives as the term $e^{-1/\lambda}$.

## 6. Does the ladder respect this value?

**Problem.** Add the ladder of impurity lines between the two Green's functions, with the same cutoff.

**Solution.** Averaged over the direction of $\mathbf k$,

$$G^R\sigma_xG^A\to\frac{\Gamma^2\sigma_x}{(\Gamma^2+\varepsilon^2)^2},\qquad G^R\sigma_xG^R\to-\frac{\Gamma^2\sigma_x}{(\Gamma^2+\varepsilon^2)^2}.$$

The part quadratic in $\boldsymbol\sigma\cdot\mathbf k$ has dropped out, because it rotates with twice the angle of $\mathbf k$. Each further impurity line thus multiplies the vertex by $+\beta$ in the $RA$ channel and by $-\beta$ in the $RR$ and $AA$ channels, where

$$\beta=gJ=\lambda\left(1-e^{-1/\lambda}\right)<1 .$$

The bound follows from $1-e^{-y}<y$ for $y>0$, and it makes both geometric series converge. In the bubble the $RA$ and $AR$ terms supply one half and the $RR$ and $AA$ terms the other, so

$$\sigma=\frac{\sigma_{\rm b}}{2}\left(\frac{1}{1-\beta}+\frac{1}{1+\beta}\right)=\frac{\sigma_{\rm b}}{1-\beta^2}.$$

Independence of $g$ at weak disorder is therefore a property of the bubble. With this cutoff the ladder adds a relative correction that starts at $\lambda^2$.

## 7. A graphene channel at its neutrality point

**Problem.** Model a graphene transistor channel by four identical cones (two valleys, two spins) with scalar disorder that does not mix valleys. Electrons do not interact, the contacts are ideal and the channel obeys a local Ohm's law. Assumed parameters are $v=$ 10⁶ m/s, $\Lambda=$ 1 eV, length 500 nm and width 2000 nm. Find the width $\Gamma$, the quantum capacitance $C_q$ per area and the bubble resistance for two assumed strengths, $g=$ 0.6 and 0.4 eV² nm².

**Solution.** Four cones conduct in parallel. In the weak-disorder limit the sheet conductivity is

$$4\sigma_{\rm b}\to\frac{4e^2}{\pi h},$$

which is 4.93 × 10⁻⁵ S. At finite $\lambda$ the channel resistance is

$$R=\frac{L}{W}\,\frac{\pi h}{4e^2\left(1-e^{-1/\lambda}\right)}.$$

At zero temperature the electron density changes with the chemical potential at the rate $4\rho$, so

$$C_q=4e^2\rho=\frac{8e^2\Gamma}{\pi g}.$$

| $g$ (eV² nm²) | $\lambda$ | $\Gamma$ (meV) | $C_q$ (µF/cm²) | $R$ (kΩ) |
|---|---|---|---|---|
| 0.6 | 0.110 | 10.7 | 0.728 | 5.07 |
| 0.4 | 0.0735 | 1.11 | 0.113 | 5.07 |

Going from the first row to the second divides $\Gamma$ by 9.67 and $C_q$ by 6.44, while $R$ changes by 0.011 %. The ladder of Problem 6 would raise the conductivity of the first row by 1.2 % and that of the second by 0.54 %. In this model the capacitance at neutrality therefore reveals the disorder strength, and the bubble resistance hides it.